# Thomas-Fermi potential of a neutral n-type delta-doped layer: a program that tests the result

```python
# Result under test: a neutral n-type delta-doped layer at zero temperature has,
# in Thomas-Fermi theory, the local Fermi energy
#     U(z) = mu - V(z) = c / (|z| + z0)**4,
#     c  = 225 pi^2 kappa^2 / (8 g^2 m^3)               (atomic units)
#     z0 = [225 pi kappa^3 / (4 g^2 m^3 N)]**(1/5)      (atomic units)
# V: electron potential energy, mu: Fermi level, N: donors per area,
# kappa: relative permittivity, g: number of valleys, m: density-of-states mass.
# Numerical work uses eV and nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
k_boltz = sc.k / sc.e


def material(valleys, mass, kappa):
    """hbar^2/2m (eV nm^2), e^2/permittivity (eV nm), B in n = B U^1.5."""
    h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
    coupling = sc.e / (kappa * sc.epsilon_0) * 1e9
    return h2m, coupling, valleys / (3 * pi**2) / h2m**1.5


def power_law(valleys, mass, kappa, sheet):
    """Derived tail constant (eV nm^4) and shift (nm)."""
    weight = valleys**2 * mass**3
    c = 225 * pi**2 * kappa**2 / (8 * weight) * hartree * bohr**4
    shift = (225 * pi * kappa**3 / (4 * weight * sheet * bohr**2))**0.2 * bohr
    return c, shift


# ---- density of states: count plane waves in a box, ellipsoidal valley ----
masses, energy, box = np.array([0.92, 0.19, 0.19]), 0.01, 3000.0
j_max = np.ceil(np.sqrt(2 * masses * energy) * box / (2 * pi)).astype(int)
jx, jy, jz = np.ogrid[tuple(slice(-j, j + 1) for j in j_max)]
kinetic = (2 * pi / box)**2 / 2 * (jx**2 / masses[0] + jy**2 / masses[1]
                                   + jz**2 / masses[2])
counted = 2 * np.count_nonzero(kinetic < energy) / box**3
m_dos = np.prod(masses)**(1 / 3)
formula_density = (2 * m_dos * energy)**1.5 / (3 * pi**2)
# lattice counting has a surface error well below one percent here
assert abs(counted / formula_density - 1) < 5e-3

# ---- shooting solution of Poisson's equation, no first integral used ----
precise = dict(method="DOP853", rtol=1e-11, atol=1e-15)


def well_empty(z, y):
    return y[0]


def slope_turned(z, y):
    return y[1]


well_empty.terminal = slope_turned.terminal = True
well_empty.direction, slope_turned.direction = -1, 1


def start_state(depth, sheet, coupling, B, slab):
    """State just outside the donors: delta plane, or slab of given width."""
    if slab == 0:
        return 0.0, [depth, -coupling * sheet / 2]
    inner = solve_ivp(
        lambda z, y: [y[1], coupling * (B * max(y[0], 0)**1.5 - sheet / slab)],
        (0, slab / 2), [depth, 0.0], **precise)
    return slab / 2, inner.y[:, -1]


def outside(coupling, B):
    return lambda z, y: [y[1], coupling * B * max(y[0], 0)**1.5]


def neutral_profile(sheet, coupling, B, z_end, slab=0):
    """Bisect the depth between wells that empty and slopes that turn."""
    low, high = 1e-3, 2.0
    for _ in range(56):
        depth = (low + high) / 2
        z, y = start_state(depth, sheet, coupling, B, slab)
        too_deep = y[1] >= 0
        if not too_deep:
            run = solve_ivp(outside(coupling, B), (z, 2000), y,
                            events=(well_empty, slope_turned), **precise)
            too_deep = len(run.t_events[1]) > 0
        low, high = (low, depth) if too_deep else (depth, high)
    z, y = start_state(depth, sheet, coupling, B, slab)
    grid = np.linspace(z, z_end, 61)
    run = solve_ivp(outside(coupling, B), (z, z_end), y, t_eval=grid, **precise)
    return depth, grid, run.y[0], run.y[1]


def exponent_and_shift(z, U, dU):
    """-U/U' = (z + shift)/p for any shifted power law of exponent p."""
    slope, intercept = np.polyfit(z, -U / dU, 1)
    return 1 / slope, intercept / slope


# ---- example inputs: GaAs delta layer, rough typical values ----
mass, kappa, gap, gamma_L = 0.067, 13.0, 1.5, 0.3
sheet_cm2, acceptors_cm3, spread = 5e12, 1e15, 2.0
sheet = sheet_cm2 * 1e-14
h2m, Q, B = material(1, mass, kappa)
c, z0 = power_law(1, mass, kappa, sheet)
depth, slope0 = c / z0**4, Q * sheet / 2


def U_law(z):
    return c / (abs(z) + z0)**4


depth_num, zg, Ug, dUg = neutral_profile(sheet, Q, B, 60.0)
p_fit, shift_fit = exponent_and_shift(zg, Ug, dUg)
# shooting errors grow as the tenth power of the shifted distance
assert abs(depth_num / depth - 1) < 1e-6
assert np.max(abs(Ug / U_law(zg) - 1)) < 1e-3
assert abs(p_fit - 4) < 4e-3 and abs(shift_fit / z0 - 1) < 2e-3
assert abs(-zg[-1] * dUg[-1] / Ug[-1] - 4 * zg[-1] / (zg[-1] + z0)) < 5e-3

# other valley number, mass, permittivity and density
_, Q6, B6 = material(6, 0.32, 11.9)
c6, shift6 = power_law(6, 0.32, 11.9, 1.0)
depth6, z6, U6, dU6 = neutral_profile(1.0, Q6, B6, 6.0)
p6, s6 = exponent_and_shift(z6, U6, dU6)
assert abs(depth6 * shift6**4 / c6 - 1) < 1e-6
assert abs(p6 - 4) < 4e-3 and abs(s6 / shift6 - 1) < 2e-3

# donors spread over a slab: same law outside, another shift
depth_slab, zs, Us, dUs = neutral_profile(sheet, Q, B, 60.0, slab=spread)
p_slab, shift_slab = exponent_and_shift(zs, Us, dUs)
assert abs(p_slab - 4) < 4e-3 and depth_slab < depth
assert abs(Us[20] * (zs[20] + shift_slab)**4 / c - 1) < 5e-3

# depth off the neutral value: too shallow leaves a field, too deep turns it
shallow = solve_ivp(outside(Q, B), (0, 2000), [0.95 * depth, -slope0],
                    events=(well_empty, slope_turned), **precise)
deep = solve_ivp(outside(Q, B), (0, 2000), [1.05 * depth, -slope0],
                 events=(well_empty, slope_turned), **precise)
assert len(shallow.t_events[0]) == 1 and len(deep.t_events[1]) == 1
z_empty, left_slope = shallow.t_events[0][0], -shallow.y_events[0][0][1]
left_formula = np.sqrt(slope0**2 - 0.8 * Q * B * (0.95 * depth)**2.5)
assert abs(left_slope / left_formula - 1) < 1e-6

# ---- charge and widths by quadrature of the density ----


def moment(power, start=0.0):
    return 2 * quad(lambda z: z**power * B * U_law(z)**1.5, start, np.inf,
                    epsabs=1e-13, epsrel=1e-10)[0]


assert abs(moment(0) / sheet - 1) < 1e-6
mean_z, rms_z = moment(1) / sheet, np.sqrt(moment(2) / sheet)
assert abs(mean_z / (z0 / 4) - 1) < 1e-6
assert abs(rms_z / (z0 / np.sqrt(6)) - 1) < 1e-6
beyond_10 = moment(0, 10.0) / sheet
assert abs(beyond_10 / (z0 / (10 + z0))**5 - 1) < 1e-6

# ---- semiclassical limit and exchange ----
gradient_0 = 2 * z0 * np.sqrt(h2m / c)
step = 1e-3
inverse_k = [np.sqrt(h2m / U_law(z)) for z in (20 - step, 20 + step)]
assert abs((inverse_k[1] - inverse_k[0]) / (2 * step)
           / (2 * (20 + z0) * np.sqrt(h2m / c)) - 1) < 1e-5
z_semi = np.sqrt(c / h2m) / 2 - z0
# exchange energy at the Fermi surface, in units of e^2 k_F/(4 pi permittivity)
exchange_unit = quad(lambda q: q * np.log((1 + q) / (1 - q)), 0, 1)[0] / pi
assert abs(exchange_unit - 1 / pi) < 1e-7
k_F0 = np.sqrt(depth / h2m)
exchange_0 = Q * k_F0 / (4 * pi**2)
k_equal = Q / (4 * pi**2 * h2m)
z_exchange = (c / (h2m * k_equal**2))**0.25 - z0
U_equal = U_law(z_exchange)
assert abs(Q * np.sqrt(U_equal / h2m) / (4 * pi**2) / U_equal - 1) < 1e-8

# ---- finite temperature: field energy balances electron pressure ----


def thermal(U, kT, want):
    top = np.sqrt(max(U, 0) + 45 * kT)
    x, dx = np.linspace(0, top, 2000, retstep=True)
    arg = (U - x**2) / kT
    factor = expit(arg) if want == "density" else kT * np.logaddexp(0, arg)
    return 3 * B * np.sum(x**2 * factor) * dx


def warm_depth(T):
    kT = k_boltz * T
    return brentq(lambda U: Q * thermal(U, kT, "pressure") - slope0**2 / 2,
                  -0.3, 1.0, xtol=1e-12)


depth_77, depth_300 = warm_depth(77), warm_depth(300)
kT = k_boltz * 300


def reached_layer(t, y):
    return y[1] - slope0


reached_layer.terminal = True
U_far = -12 * kT
field_far = np.sqrt(2 * Q * kT * thermal(U_far, kT, "density"))
inward = solve_ivp(lambda t, y: [y[1], Q * thermal(y[0], kT, "density")],
                   (0, 1e5), [U_far, field_far], events=reached_layer,
                   dense_output=True, rtol=1e-9, atol=1e-13)
assert abs(inward.y_events[0][0][0] - depth_300) < 1e-5
# logarithmic tail: inverse slope of U is linear in distance, rate 1/(2kT)
rate = (1 / field_far - 1 / inward.sol(1000.0)[1]) / 1000.0
assert abs(rate * 2 * kT - 1) < 1e-3

# ---- nonparabolic band: E(1 + alpha E) = hbar^2 k^2 / 2m ----
alpha = (1 - mass)**2 / gap


def band_depth(a):
    return brentq(lambda U: Q * quad(lambda u: B * (u * (1 + a * u))**1.5,
                                     0, U)[0] - slope0**2 / 2, 1e-3, 1.0)


assert abs(band_depth(0.0) / depth_num - 1) < 1e-6
depth_nonpar = band_depth(alpha)

# ---- subbands: Thomas-Fermi well, then self-consistent Hartree well ----
h = 0.4
x = h * np.arange(-250, 251)
dos = 1 / (2 * pi * h2m)
off = np.full(len(x) - 1, -h2m / h**2)
kernel = Q / 2 * h * abs(x[:, None] - x)


def levels(V):
    e, psi = eigh_tridiagonal(V + 2 * h2m / h**2, off, select="i",
                              select_range=(0, 9))
    return e, psi**2 / h


def fermi_level(e):
    for k in range(1, len(e)):
        mu = (sheet / dos + e[:k].sum()) / k
        if mu <= e[k]:
            return mu
    raise AssertionError("too few subbands in the calculation")


V = -U_law(x)
e_tf, _ = levels(V)
sheet_tf_well = dos * np.sum(np.maximum(-e_tf, 0))
for iteration in range(2000):
    e_h, weight = levels(V)
    mu_h = fermi_level(e_h)
    density = weight @ (dos * np.maximum(mu_h - e_h, 0))
    V_new = slope0 * abs(x) - kernel @ density
    residual = np.max(abs(V_new - V))
    if residual < 2e-5:
        break
    V = V + 0.03 * (V_new - V)
assert residual < 2e-5
depth_h = mu_h - V[250]
mean_h = np.sum(abs(x) * density) * h / sheet
# Thomas-Fermi errors are expected at the size of the gradient parameter
assert abs(sheet_tf_well / sheet - 1) < gradient_0
assert abs(depth_h / depth - 1) < gradient_0

n0_cm3 = B * depth**1.5 * 1e21
z_acceptor = z0 * ((n0_cm3 / acceptors_cm3)**(1 / 6) - 1)
assert abs(B * U_law(z_acceptor)**1.5 * 1e21 / acceptors_cm3 - 1) < 1e-8
assert depth < gamma_L < gap

# ---- output ----
print(f"input: mass {mass} m_e, permittivity {kappa}, valleys 1")
print(f"input: donor sheet density {sheet_cm2:.1e} cm^-2")
print(f"input: gap {gap} eV, Gamma-L separation {gamma_L} eV (rough)")
print(f"effective Bohr radius {kappa / mass * bohr:.2f} nm")
print(f"tail constant c {c:.4e} eV nm^4")
print(f"shift z0 {z0:.2f} nm = {10 * z0:.1f} angstrom")
print(f"depth U(0) from formula {depth:.4f} eV")
print(f"depth U(0) from shooting {depth_num:.4f} eV")
print(f"fitted exponent {p_fit:.4f}, fitted shift {shift_fit:.2f} nm")
print(f"six-valley test: exponent {p6:.4f}, depth {depth6:.4f} eV")
print(f"field beside the plane {slope0 * 10:.3f} MV/cm")
print(f"electron density at the plane {n0_cm3:.2e} cm^-3")
print(f"mean |z| {mean_z:.2f} nm, rms width {rms_z:.2f} nm")
print(f"electron fraction beyond 10 nm {beyond_10:.4f}")
for i in (10, 20, 40, 60):
    print(f"U at {zg[i]:.0f} nm: formula {1e3 * U_law(zg[i]):.3f} meV, "
          f"shooting {1e3 * Ug[i]:.3f} meV")
print(f"depth 5% too small: well empties at {z_empty:.1f} nm")
print(f"  uncompensated share of donor charge {left_slope / slope0:.3f}")
print(f"gradient parameter |d(1/k)/dz| at the plane {gradient_0:.3f}")
print(f"gradient parameter reaches 1 at |z| = {z_semi:.1f} nm")
print(f"bare-distance exponent there {4 * z_semi / (z_semi + z0):.2f}")
print(f"exchange energy at the plane {exchange_0:.4f} eV")
print(f"exchange equals U at |z| = {z_exchange:.1f} nm")
for T in (4.2, 77, 300):
    print(f"zero-temperature U equals kT for {T} K at |z| = "
          f"{(c / (k_boltz * T))**0.25 - z0:.1f} nm")
print(f"depth at 77 K {depth_77:.4f} eV, at 300 K {depth_300:.4f} eV")
print(f"nonparabolicity {alpha:.3f} eV^-1, depth {depth_nonpar:.4f} eV")
print(f"donors spread over {spread} nm: depth {depth_slab:.4f} eV")
print(f"  exponent outside {p_slab:.4f}, shift {shift_slab:.2f} nm")
print(f"density falls to {acceptors_cm3:.0e} cm^-3 at {z_acceptor:.1f} nm")
print(f"mean donor spacing {sheet**-0.5:.2f} nm")
print(f"depth/gap {depth / gap:.3f}, depth/Gamma-L {depth / gamma_L:.3f}")
print(f"Hartree depth mu - V(0) {depth_h:.4f} eV, mean |z| {mean_h:.2f} nm")
print(f"Hartree Fermi level from far band edge {1e3 * mu_h:.2f} meV")
print(f"sheet density held by Thomas-Fermi well "
      f"{sheet_tf_well * 1e14:.3e} cm^-2")
for i in range(min(6, int(np.sum(e_h < mu_h)))):
    print(f"subband {i} below Fermi level: Thomas-Fermi well "
          f"{-1e3 * e_tf[i]:.1f} meV, Hartree {1e3 * (mu_h - e_h[i]):.1f} meV")
print("finished without a failed check")
```

Output:

```
input: mass 0.067 m_e, permittivity 13.0, valleys 1
input: donor sheet density 5.0e+12 cm^-2
input: gap 1.5 eV, Gamma-L separation 0.3 eV (rough)
effective Bohr radius 10.27 nm
tail constant c 3.3282e+04 eV nm^4
shift z0 20.73 nm = 207.3 angstrom
depth U(0) from formula 0.1803 eV
depth U(0) from shooting 0.1803 eV
fitted exponent 4.0000, fitted shift 20.73 nm
six-valley test: exponent 4.0000, depth 0.3922 eV
field beside the plane 0.348 MV/cm
electron density at the plane 6.03e+18 cm^-3
mean |z| 5.18 nm, rms width 8.46 nm
electron fraction beyond 10 nm 0.1397
U at 10 nm: formula 37.335 meV, shooting 37.335 meV
U at 20 nm: formula 12.097 meV, shooting 12.097 meV
U at 40 nm: formula 2.447 meV, shooting 2.447 meV
U at 60 nm: formula 0.784 meV, shooting 0.784 meV
depth 5% too small: well empties at 9.6 nm
  uncompensated share of donor charge 0.347
gradient parameter |d(1/k)/dz| at the plane 0.171
gradient parameter reaches 1 at |z| = 100.2 nm
bare-distance exponent there 3.31
exchange energy at the plane 0.0199 eV
exchange equals U at |z| = 41.7 nm
zero-temperature U equals kT for 4.2 K at |z| = 77.2 nm
zero-temperature U equals kT for 77 K at |z| = 26.6 nm
zero-temperature U equals kT for 300 K at |z| = 13.0 nm
depth at 77 K 0.1797 eV, at 300 K 0.1711 eV
nonparabolicity 0.580 eV^-1, depth 0.1730 eV
donors spread over 2.0 nm: depth 0.1644 eV
  exponent outside 4.0000, shift 20.68 nm
density falls to 1e+15 cm^-3 at 67.7 nm
mean donor spacing 4.47 nm
depth/gap 0.120, depth/Gamma-L 0.601
Hartree depth mu - V(0) 0.1814 eV, mean |z| 5.20 nm
Hartree Fermi level from far band edge 0.58 meV
sheet density held by Thomas-Fermi well 5.034e+12 cm^-2
subband 0 below Fermi level: Thomas-Fermi well 108.6 meV, Hartree 108.9 meV
subband 1 below Fermi level: Thomas-Fermi well 42.5 meV, Hartree 42.1 meV
subband 2 below Fermi level: Thomas-Fermi well 19.5 meV, Hartree 19.0 meV
subband 3 below Fermi level: Thomas-Fermi well 7.0 meV, Hartree 6.5 meV
subband 4 below Fermi level: Thomas-Fermi well 2.2 meV, Hartree 1.9 meV
subband 5 below Fermi level: Thomas-Fermi well 0.2 meV, Hartree 0.1 meV
finished without a failed check
```
